\section*{Lehovec--Zuleeg model of a MESFET with a hyperbolic velocity--field law}

The Lehovec--Zuleeg model gives the drain current of a field-effect transistor whose electrons approach a limiting drift velocity. The derivation below yields two results. Below saturation, the drain current is the Shockley current divided by $1+\mu V_D/(v_sL)$. Saturation sets in before the channel is pinched off, at the current
\begin{equation}
I_{\rm sat}=qNWa\,v_s\,(1-u_m),
\end{equation}
where $u_m$ is the depletion depth at the drain end divided by the channel thickness. It follows from a cubic equation with two parameters, the gate bias and the ratio $z=\mu V_p/(v_sL)$.

\subsection*{1. Geometry, signs and premises}

An n-type layer of thickness $a$ lies on an insulating substrate. A Schottky gate of length $L$ and width $W$ covers it. The coordinate $x$ runs along the channel from the source end of the gate ($x=0$) to the drain end ($x=L$), and $y$ runs from the gate into the layer. The source is grounded, and $V_G$ and $V_D$ are the gate and drain voltages. The channel potential $V(x)$ satisfies $V(0)=0$ and $V(L)=V_D\ge 0$.

The symbol $E=dV/dx$ denotes the magnitude of the field along the channel. The field vector points towards the source, so electrons drift towards the drain. The current $I$ is counted positive when it enters at the drain. The elementary charge $q$ is positive.

The premises are:
\begin{enumerate}
\item The donor density $N$ is uniform and all donors are ionized.
\item Under the gate there is a layer without electrons, of depth $h(x)$, with an abrupt edge. Below it the channel is neutral, with electron density $N$. The substrate interface causes no depletion.
\item In the depleted layer, the potential varies so slowly with $x$ that Poisson's equation can be solved in $y$ alone (gradual-channel approximation).
\item Electrons in the neutral channel drift with the velocity
\begin{equation}
v=\frac{\mu E}{1+\mu E/v_s},
\label{eq:v}
\end{equation}
where $\mu$ is the low-field mobility and $v_s$ is the limit of $v$ for $E\to\infty$.
\item The state is steady, the gate draws no current, and the regions outside the gate have no resistance.
\item With $V_{bi}$ the built-in potential of the gate contact, the gate bias obeys $0<V_{bi}-V_G<V_p$, where $V_p$ is defined in Eq.~\eqref{eq:vp}. The channel is then partly open at the source.
\end{enumerate}

\subsection*{2. Depletion depth}

In the depleted layer the charge density is $qN$. With permittivity $\varepsilon$, Poisson's equation for the potential $\psi$ is $d^2\psi/dy^2=-qN/\varepsilon$. The vertical field vanishes at the edge $y=h$, so one integration gives
\begin{equation}
\frac{d\psi}{dy}=\frac{qN}{\varepsilon}(h-y).
\end{equation}
A second integration from $y=0$ to $y=h$ gives the potential drop $qNh^2/(2\varepsilon)$. This drop equals the built-in potential plus the voltage of the channel relative to the gate:
\begin{equation}
\frac{qNh^2}{2\varepsilon}=V_{bi}-V_G+V(x).
\label{eq:h}
\end{equation}
The drop that depletes the whole layer, $h=a$, is the pinch-off voltage
\begin{equation}
V_p=\frac{qNa^2}{2\varepsilon}.
\label{eq:vp}
\end{equation}
Dividing Eq.~\eqref{eq:h} by $V_p$ gives the normalized depth $u=h/a$:
\begin{equation}
u^2=\frac{V_{bi}-V_G+V(x)}{V_p},\qquad dV=2V_p\,u\,du .
\label{eq:u}
\end{equation}
Its values at the two ends of the gate are
\begin{equation}
s=\sqrt{\frac{V_{bi}-V_G}{V_p}},\qquad
d=\sqrt{\frac{V_{bi}-V_G+V_D}{V_p}} .
\end{equation}
Premise 6 means $0<s<1$. Subtracting the squares gives $V_D=V_p(d^2-s^2)$.

\subsection*{3. Current below saturation}

The open cross-section at $x$ is $W(a-h)=Wa(1-u)$. The current through it is
\begin{equation}
I=qNWa(1-u)\,\frac{\mu E}{1+\mu E/v_s}.
\label{eq:local}
\end{equation}
By premise 5, $I$ does not depend on $x$. Multiplying by the denominator gives
\begin{equation}
I\left(1+\frac{\mu E}{v_s}\right)=qNWa\mu\,(1-u)\,E .
\end{equation}
Now integrate over $x$ from $0$ to $L$. Since $E\,dx=dV$, the field disappears from both sides:
\begin{equation}
I\left(L+\frac{\mu V_D}{v_s}\right)=qNWa\mu\int_0^{V_D}(1-u)\,dV .
\label{eq:int}
\end{equation}
The hyperbolic law makes this step simple, because its denominator is linear in $E$. With Eq.~\eqref{eq:u}, the integral on the right is
\begin{equation}
\int_0^{V_D}(1-u)\,dV=V_p\int_s^d 2u(1-u)\,du=V_pF,
\end{equation}
\begin{equation}
F=d^2-s^2-\tfrac23\,(d^3-s^3).
\end{equation}
Define the current scale and the velocity-saturation parameter
\begin{equation}
I_0=\frac{qNWa\mu V_p}{L},\qquad z=\frac{\mu V_p}{v_sL}.
\end{equation}
For $v_s\to\infty$, Eq.~\eqref{eq:int} becomes the Shockley current $I_{\rm Sh}=I_0F$. For finite $v_s$ it gives
\begin{equation}
\boxed{\,I=\frac{I_{\rm Sh}}{1+\mu V_D/(v_sL)}=I_0\,\frac{F}{G},\qquad G=1+z(d^2-s^2)\,}
\label{eq:I}
\end{equation}

\subsection*{4. The maximum of the current}

At fixed gate bias, $s$ is fixed and $V_D$ enters through $d$. The derivatives are $\partial F/\partial d=2d(1-d)$ and $\partial G/\partial d=2zd$. Since $dV_D=2V_p\,d\,\mathrm{d}d$, the quotient rule gives
\begin{equation}
\frac{dI}{dV_D}=\frac{I_0}{V_p}\,\frac{P(d)}{G^2},\qquad P(d)=(1-d)\,G-zF .
\label{eq:dI}
\end{equation}
Inserting $F$ and $G$, the terms $z(d^2-s^2)$ cancel:
\begin{align}
P(d)&=1-d-z\,d\,(d^2-s^2)+\tfrac23 z\,(d^3-s^3)\nonumber\\
&=1-d-\tfrac z3\,(d^3-3ds^2+2s^3)\nonumber\\
&=1-d-\tfrac z3\,(d-s)^2(d+2s).
\end{align}
Three facts locate the zero of $P$:
\begin{itemize}
\item At $d=s$, $P=1-s>0$.
\item At $d=1$, $P=-\tfrac z3(1-s)^2(1+2s)<0$.
\item In between, $P'(d)=-1-z(d^2-s^2)<0$.
\end{itemize}
Hence $P$ has one zero $u_m$ in the interval $s<d<1$, given by
\begin{equation}
\boxed{\,z\,(u_m-s)^2(u_m+2s)=3(1-u_m)\,}
\label{eq:um}
\end{equation}
The expression for $I$ rises with $V_D$ up to $d=u_m$ and falls beyond it. The corresponding drain voltage is
\begin{equation}
V_{D,\rm sat}=V_p(u_m^2-s^2)<V_p(1-s^2)=V_p-V_{bi}+V_G .
\end{equation}
The right-hand side is the drain voltage at which $d=1$, that is, pinch-off. The maximum is therefore reached while the channel is still open by $a(1-u_m)$ at the drain end.

The condition $P(u_m)=0$ also reads $F/G=(1-u_m)/z$. The maximum current is thus $I_0(1-u_m)/z$. Since $I_0/z=qNWa\,v_s$,
\begin{equation}
\boxed{\,I_{\rm sat}=qNWa\,v_s\,(1-u_m)\,}
\label{eq:Isat}
\end{equation}

\subsection*{5. Why the falling branch is discarded}

Solving Eq.~\eqref{eq:local} for the field gives
\begin{equation}
E=\frac{I}{\mu\,\bigl[qNWa(1-u)-I/v_s\bigr]} .
\label{eq:E}
\end{equation}
A finite positive field requires $I<qNWa\,v_s(1-u)$ at each point. This condition is tightest at the drain end, where $u=d$ is largest. With Eq.~\eqref{eq:I} it becomes $F/G<(1-d)/z$ there, which is the same as $P(d)>0$. It holds for $d<u_m$ and is violated for $d>u_m$, where the electrons would have to move faster than $v_s$. The falling branch is therefore no solution of the model.

At $d=u_m$ the bracket in Eq.~\eqref{eq:E} vanishes at the drain end. There the velocity tends to $v_s$ and the field diverges. For $V_D>V_{D,\rm sat}$ a further premise is needed, and the model takes the current to stay at $I_{\rm sat}$.

\subsection*{6. Channel profile at saturation}

Inserting Eq.~\eqref{eq:Isat} into Eq.~\eqref{eq:E} gives the field as a function of the local depth:
\begin{equation}
E=\frac{v_s}{\mu}\,\frac{1-u_m}{u_m-u}.
\label{eq:Esat}
\end{equation}
The position follows from $dx=dV/E=2V_pu\,du/E$. Integration from $u$ to $u_m$ gives
\begin{equation}
L-x=\frac{zL}{1-u_m}\int_u^{u_m}2t(u_m-t)\,dt
=\frac{zL}{3(1-u_m)}\,(u_m-u)^2(u_m+2u).
\label{eq:x}
\end{equation}
At the source, $x=0$ and $u=s$, and Eq.~\eqref{eq:x} turns into Eq.~\eqref{eq:um}. The cubic equation thus has a second meaning: the channel that ends with velocity $v_s$ has length $L$.

The profile also tests the premises. A field that varies along $x$ requires a net charge density of magnitude $\varepsilon\,dE/dx$ in the channel, which premise 2 sets to zero. Its ratio to the donor charge density is $r=\varepsilon(dE/dx)/(qN)$. From Eq.~\eqref{eq:Esat}, $dE/du=E/(u_m-u)$, and from Eq.~\eqref{eq:u}, $du/dx=E/(2V_pu)$. With $qN/\varepsilon=2V_p/a^2$ and $v_s/\mu=V_p/(zL)$, the product gives
\begin{equation}
r=\left(\frac{a}{2zL}\right)^2\frac{(1-u_m)^2}{u\,(u_m-u)^3}.
\label{eq:r}
\end{equation}
This ratio diverges at the drain end. Neutrality is therefore violated in a region next to the drain, and $I_{\rm sat}$ is the limit of the model equations as $V_D$ approaches $V_{D,\rm sat}$ from below.

\subsection*{7. Limits in $z$}

Equation~\eqref{eq:um} allows the saturation current to be written as
\begin{equation}
I_{\rm sat}=\frac{I_0}{3}\,(u_m-s)^2(u_m+2s).
\end{equation}

\textbf{Small $z$.} Let $v_s\to\infty$ with all else fixed. Then $z\to0$, Eq.~\eqref{eq:um} forces $u_m\to1$, and
\begin{equation}
I_{\rm sat}\to I_{\rm Sh,sat}=\frac{I_0}{3}\,(1-s)^2(1+2s).
\end{equation}
This is the Shockley current at pinch-off, $I_0F$ with $d=1$. Because $(u-s)^2(u+2s)$ increases with $u$ for $u>s$, and $u_m<1$, a finite $v_s$ gives a smaller saturation current than this.

\textbf{Large $z$.} Let $L\to0$ in the model equations with all else fixed. Equation~\eqref{eq:um} gives
\begin{equation}
(u_m-s)^2=\frac{3(1-u_m)}{z(u_m+2s)}<\frac{1-s}{zs},
\end{equation}
so $u_m\to s$, and to leading order $u_m-s=\sqrt{(1-s)/(zs)}$. The current tends to $qNWa\,v_s(1-s)$, which does not depend on $L$. In this limit the electrons cross the source-end opening at the limiting velocity.

\subsection*{8. Transconductance in saturation}

The transconductance is $g_m=dI_{\rm sat}/dV_G$. A change of $V_G$ changes $s$, and through it $u_m$. The shift of $u_m$ contributes nothing to first order, because $\partial I/\partial d=0$ at $d=u_m$. What remains is the derivative of $I_0F/G$ with respect to $s$ at fixed $d=u_m$. With $\partial F/\partial s=-2s(1-s)$ and $\partial G/\partial s=-2zs$,
\begin{equation}
\frac{dI_{\rm sat}}{ds}=\frac{2sI_0}{G}\left[-(1-s)+\frac{zF}{G}\right]
=-\frac{2sI_0\,(u_m-s)}{G},
\end{equation}
where $zF/G=1-u_m$ was used. From $s^2=(V_{bi}-V_G)/V_p$ follows $ds/dV_G=-1/(2sV_p)$. The product is
\begin{equation}
g_m=\frac{qNWa\mu}{L}\,\frac{u_m-s}{1+z(u_m^2-s^2)} .
\label{eq:gm}
\end{equation}

\subsection*{9. Illustration: a GaN MESFET}

Consider a wurtzite GaN layer with its $c$ axis normal to the surface, so that the depletion field is parallel to $c$. The static dielectric constant for this direction is 10.4 (compiled value, Ioffe Institute, 300 K). The gate is 0.5 $\mu$m long and 100 $\mu$m wide, and $V_G=0$ V. The other parameters are assumed and define a model device:
\begin{itemize}
\item donor density $N$: 3 × 10¹⁷ cm$^{-3}$
\item channel thickness $a$: 0.15 $\mu$m
\item low-field mobility $\mu$: 400 cm$^2$/(V s)
\item limiting velocity $v_s$: 2 × 10⁷ cm/s
\item built-in potential $V_{bi}$: 1 V
\end{itemize}

\textbf{Parameters.} Equation~\eqref{eq:vp} gives $V_p=5.87$ V. It follows that $z=2.35$ and $s=0.413$.

\textbf{Below saturation.} At $V_D=1$ V the Shockley current is 28.7 mA. The divisor $1+\mu V_D/(v_sL)$ is 1.40, which leaves 20.5 mA.

\textbf{Saturation.} The root of Eq.~\eqref{eq:um} is $u_m=0.804$. The drain voltage at saturation is 2.80 V, whereas pinch-off would need 4.87 V. Equation~\eqref{eq:Isat} gives $I_{\rm sat}=28.2$ mA, or 282 mA per mm of gate width. The Shockley value at pinch-off is 71.1 mA, so the limiting velocity reduces the saturation current to a fraction 0.397 of it. The transconductance from Eq.~\eqref{eq:gm} is 10.7 mA/V.

\textbf{Check of neutrality.} At saturation the field at the source end is 25.0 kV/cm, and the ratio $r$ of Eq.~\eqref{eq:r} is 0.0063 there. For $u>u_m/4$, which includes the whole channel here, $r$ grows towards the drain. It exceeds one tenth within the last 75 nm of the 500 nm channel.